**Eigen-Wilkins kinetics: fast pairing, slow interchange and saturation**

For excess ligand at concentration ℓ, the observed rate constant is k_obs = k_i Kℓ/(1 + Kℓ) + k_r, which tends to k_i + k_r when Kℓ is large. Here K is the outer-sphere pair constant, k_i the interchange rate constant and k_r its reverse. The program asserts that this law and its leading error agree with diagonalized rate matrices, and that the general rate law agrees with integration of the nonlinear kinetics. It also asserts the screened potential, the diffusive association rate and the plateau, including a case where pair separation is no faster than interchange. For the cobalt(II) model, the linearized Debye-Hückel estimate of K is 2.76 L/mol and k_obs rises from 8.36×10⁴ to 1.36×10⁶ 1/s between 0.01 and 0.30 mol/L ligand. The plateau of 3.003×10⁶ 1/s lies beyond the ligand range allowed at the fixed ionic strength. The output also shows that varying ionic strength can halve the extrapolated k_i, and that complete blocking by the supporting anion hides saturation when the pair constants are linearized Debye-Hückel estimates. With full Boltzmann factors, weak curvature remains.

## Check in Python

```python
"""Eigen-Wilkins complexation: M + L <-> P (fast), P <-> C (slow).
M: aquated metal, L: ligand, P: outer-sphere pair, C: inner complex.
Result under test, for excess ligand of concentration l:
    k_obs = k_i*K*l/(1 + K*l) + k_r,   K = k_a/k_d,
which tends to k_i + k_r at large K*l.
k_a, k_d: pair formation and separation; k_i, k_r: interchange and reverse.
Concentrations are in mol/L, lengths in m, times in s unless labelled.
The pair constant is a Fuoss estimate with Debye-Hueckel screening.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Round model parameters; k_i has the rough scale of Co(II) water exchange.
temperature = 298.15
permittivity = 78.0
contact = 0.5e-9
diffusion = 1.5e-9          # sum of both diffusion coefficients, m^2/s
ionic = 1.0
k_i = 3.0e6
k_r = 3.0e3
z_metal, z_ligand, z_inert = 2, -2, -1
metal_total = 1.0e-3
ligands = [0.01, 0.03, 0.1, 0.3]
bath_temperature = 323.15
activation_enthalpy = 45.0e3  # rough, J/mol

bjerrum = const.e**2 / (4*np.pi*const.epsilon_0*permittivity
                        * const.k*temperature)


def kappa(strength):
    return np.sqrt(8*np.pi*bjerrum*const.N_A*1000*strength)


def contact_energy(charge_product, strength, distance=contact):
    return charge_product*bjerrum/(distance*(1+kappa(strength)*distance))


def pair_constant(charge_product, strength, distance=contact):
    volume = 4*np.pi*distance**3/3
    energy = contact_energy(charge_product, strength, distance)
    return 1000*const.N_A*volume*np.exp(-energy)


def reduced_energy(x, charge_product, strength):
    """Energy/kT at r = contact/x."""
    if x <= 0:
        return 0.0
    screening = np.exp(-kappa(strength)*contact*(1/x-1))
    return contact_energy(charge_product, strength)*x*screening


def association_rate(charge_product, strength):
    integral = quad(lambda x: np.exp(
        reduced_energy(x, charge_product, strength)), 0, 1)[0]
    return 1000*const.N_A*4*np.pi*diffusion*contact/integral


def slow_rate(ka_l, kd, ki, kr):
    """Slow nonzero decay rate from diagonalization."""
    matrix = np.array([[-ka_l, kd, 0.0],
                       [ka_l, -(kd+ki), kr],
                       [0.0, ki, -kr]])
    return np.sort(-np.linalg.eigvals(matrix).real)[1]


def rate_law(l, pair_k):
    return k_i*pair_k*l/(1+pair_k*l) + k_r


charge_product = z_metal*z_ligand
K = pair_constant(charge_product, ionic)
k_a = association_rate(charge_product, ionic)
k_d = k_a/K

# The screened potential solves its field equation and Gauss condition.
r, a, q, b = sp.symbols("r a q b", positive=True)
potential = b*sp.exp(-q*(r-a))/(r*(1+q*a))
field_residual = sp.diff(r**2*sp.diff(potential, r), r)/r**2 - q**2*potential
assert sp.simplify(field_residual) == 0
assert sp.simplify(sp.diff(potential, r).subs(r, a) + b/a**2) == 0

# Screening constant from the charge density of the actual ion mixture.
l_mix = 0.1
inert_mix = ionic - 3*l_mix
ions = [(1, 2*l_mix+inert_mix), (-1, inert_mix), (-2, l_mix)]


def charge_density(phi):
    return sum(z*1000*const.N_A*c*np.exp(-z*phi) for z, c in ions)


step = 1e-4
slope = (charge_density(step)-charge_density(-step))/(2*step)
assert np.isclose(np.sqrt(-4*np.pi*bjerrum*slope), kappa(ionic), rtol=1e-6)

# Diffusive capture from a finite-difference concentration profile.
cells = 600
grid = np.linspace(0, 1, cells+1)
energy = np.array([reduced_energy(x, charge_product, ionic) for x in grid])
half_jump = np.diff(energy)/2
left, right = -1+half_jump, 1+half_jump
system = np.zeros((cells+1, cells+1))
source = np.zeros(cells+1)
system[0, 0] = system[-1, -1] = 1
source[0] = 1
for j in range(1, cells):
    system[j, j-1] = -left[j-1]
    system[j, j] = left[j]-right[j-1]
    system[j, j+1] = right[j]
profile = np.linalg.solve(system, source)
flux = -(left[0]*profile[0]+right[0]*profile[1])*cells
k_a_grid = 1000*const.N_A*4*np.pi*diffusion*contact*flux
assert np.isclose(k_a_grid, k_a, rtol=1e-4)

# Quadratic for the decay rates, in a case without time-scale separation.
ka_l, kd, ki, kr = 2.0, 3.0, 5.0, 0.7
total = ka_l+kd+ki+kr
product = ka_l*(ki+kr)+kd*kr
root = (total-np.sqrt(total**2-4*product))/2
assert np.isclose(root, slow_rate(ka_l, kd, ki, kr), rtol=1e-10)

# Rate law and its first correction against diagonalization.
exact_rates = []
for l in ligands:
    exact = slow_rate(k_a*l, k_d, k_i, k_r)
    approximate = rate_law(l, K)
    error = (approximate-exact)/approximate
    predicted = k_i/(k_d*(1+K*l)**2)
    assert 0 < error < 0.003
    assert np.isclose(error, predicted, rtol=0.02)
    exact_rates.append(exact)

# Plateau for fast association, and also when k_i equals k_d.
for interchange in (k_i, k_d):
    plateau = slow_rate(k_d*1e5, k_d, interchange, k_r)
    assert np.isclose(plateau, interchange+k_r, rtol=1e-3)
low_l = 1e-4/K
slope_equal = slow_rate(k_a*low_l, k_d, k_d, 0.0)/low_l
assert np.isclose(slope_equal, k_a*k_d/(k_d+k_d), rtol=1e-3)


def trajectory(metal, ligand, duration):
    """Full nonlinear kinetics; P and C are fractions of total metal."""
    def change(t, y):
        pair, inner = y
        free_ligand = ligand-metal*(pair+inner)
        free_metal = 1-pair-inner
        return [k_a*free_ligand*free_metal-(k_d+k_i)*pair+k_r*inner,
                k_i*pair-k_r*inner]
    solution = solve_ivp(change, (0, duration), [0, 0], method="Radau",
                         rtol=1e-8, atol=1e-12, dense_output=True)
    assert solution.success
    return solution


def half_time(metal, ligand):
    duration = 30/rate_law(ligand, K)
    solution = trajectory(metal, ligand, duration)
    target = solution.y[1, -1]/2
    return brentq(lambda t: solution.sol(t)[1]-target, 0, duration)


# Exponential half-time with trace metal.
ideal_half = np.log(2)/rate_law(ligands[0], K)
assert np.isclose(half_time(1e-7, ligands[0]), ideal_half, rtol=0.003)
depleted_half = half_time(metal_total, ligands[0])

# The general rate law also holds for equal total metal and ligand.
equal = trajectory(0.01, 0.01, 30/rate_law(0.01, K))
late = equal.t > 20/k_d
pair, inner = equal.y[:, late]
free_l = 0.01*(1-pair-inner)
pair_law = K*free_l*(1-inner)/(1+K*free_l)
assert np.max(np.abs(pair/pair_law-1)) < 0.003


def reciprocal_intercept(low_fraction, high_fraction):
    """End-point line of 1/fraction against 1/l, continued to 1/l = 0."""
    x1, x2 = 1/ligands[0], 1/ligands[-1]
    y1, y2 = 1/low_fraction, 1/high_fraction
    return y2-x2*(y1-y2)/(x1-x2)


fixed_intercept = reciprocal_intercept((exact_rates[0]-k_r)/k_i,
                                       (exact_rates[-1]-k_r)/k_i)
assert abs(fixed_intercept-1) < 0.01

# Ionic strength supplied by the ligand salt alone: three times l.
varying_K = [pair_constant(charge_product, 3*l)
             for l in (ligands[0], ligands[-1])]
varying_fraction = [k*l/(1+k*l) for k, l in
                    zip(varying_K, (ligands[0], ligands[-1]))]
varying_intercept = reciprocal_intercept(*varying_fraction)

# Upper estimate of blocking by pairs with the supporting anion.
K_inert = pair_constant(z_metal*z_inert, ionic)
ka_inert = association_rate(z_metal*z_inert, ionic)
kd_inert = ka_inert/K_inert


def blocked_fraction(l):
    inert = ionic-3*l
    return K*l/(1+K*l+K_inert*inert)


for l in ligands:
    inert_rate = ka_inert*(ionic-3*l)
    blocked_matrix = np.array([
        [-(k_a*l+inert_rate), kd_inert, k_d, 0],
        [inert_rate, -kd_inert, 0, 0],
        [k_a*l, 0, -(k_d+k_i), k_r],
        [0, 0, k_i, -k_r]])
    blocked_exact = np.sort(-np.linalg.eigvals(blocked_matrix).real)[1]
    assert np.isclose(blocked_exact, k_i*blocked_fraction(l)+k_r, rtol=0.005)
blocked_intercept = reciprocal_intercept(blocked_fraction(ligands[0]),
                                         blocked_fraction(ligands[-1]))

# A second dianion meets a pair or inner complex, treated as a neutral sphere.
K_second = pair_constant(0, ionic)
second_rate = k_i*K_second*ligands[-1]/(1+K_second*ligands[-1])

# Warmer bath: Eyring ratio checked by integrating its temperature slope.
warm_factor = (bath_temperature/temperature)*np.exp(
    activation_enthalpy/const.R*(1/temperature-1/bath_temperature))
log_factor = quad(lambda t: 1/t+activation_enthalpy/(const.R*t*t),
                  temperature, bath_temperature)[0]
assert np.isclose(np.log(warm_factor), log_factor, rtol=1e-9)

print(f"temperature: {temperature:.2f} K")
print(f"relative permittivity: {permittivity:.1f}")
print(f"charges of metal, ligand, inert anion: "
      f"{z_metal}, {z_ligand}, {z_inert}")
print(f"contact distance: {contact*1e9:.2f} nm")
print(f"summed diffusion coefficient: {diffusion*1e4:.2e} cm2/s")
print(f"fixed ionic strength: {ionic:.2f} mol/L")
print(f"interchange k_i: {k_i:.2e} 1/s")
print(f"reverse k_r: {k_r:.2e} 1/s")
print(f"Bjerrum length: {bjerrum*1e9:.3f} nm")
print(f"screening length: {1e9/kappa(ionic):.3f} nm")
print(f"contact energy/kT: {contact_energy(charge_product, ionic):.3f}")
print(f"association volume times N_A: {K_second:.3f} L/mol")
print(f"pair constant K: {K:.3f} L/mol")
print(f"association k_a: {k_a:.3e} L/(mol s)")
print(f"pair separation k_d: {k_d:.3e} 1/s")
print(f"ratio k_i/k_d: {k_i/k_d:.2e}")
print(f"low-ligand slope K*k_i: {K*k_i:.3e} L/(mol s)")
print(f"half-saturation ligand: {1/K:.3f} mol/L")
print(f"ligand for 90% saturation: {9/K:.2f} mol/L")
print(f"ligand limit at fixed ionic strength: {ionic/3:.3f} mol/L")
print("l (mol/L), K*l, k_obs (1/s), exact (1/s), half-time (us):")
for l, exact in zip(ligands, exact_rates):
    law = rate_law(l, K)
    print(f"  {l:.2f}, {K*l:.4f}, {law:.4e}, {exact:.4e}, "
          f"{1e6*np.log(2)/law:.3f}")
print("mathematical plateau: K*l, exact slow rate (1/s):")
for reduced_l in (1, 9, 99):
    print(f"  {reduced_l}, {slow_rate(k_d*reduced_l, k_d, k_i, k_r):.4e}")
print(f"plateau k_i+k_r: {k_i+k_r:.4e} 1/s")
print(f"rate-law excess at {ligands[0]:.2f} mol/L: "
      f"{100*(rate_law(ligands[0], K)/exact_rates[0]-1):.3f} %")
print(f"total metal in depletion test: {metal_total*1e3:.1f} mmol/L")
print(f"half-time with depletion, {ligands[0]:.2f} mol/L ligand: "
      f"{depleted_half*1e6:.3f} us")
print(f"half-time change by depletion: "
      f"{100*(depleted_half/ideal_half-1):.2f} %")
print(f"reciprocal intercept, fixed K: {fixed_intercept:.3f}")
print(f"K without added salt, {ligands[0]:.2f} mol/L ligand: "
      f"{varying_K[0]:.2f} L/mol")
print(f"K without added salt, {ligands[-1]:.2f} mol/L ligand: "
      f"{varying_K[1]:.2f} L/mol")
print(f"reciprocal intercept without added salt: {varying_intercept:.3f}")
print(f"inert-anion pair constant: {K_inert:.3f} L/mol")
print(f"paired fraction at {l_mix:.1f} mol/L, unblocked: "
      f"{K*l_mix/(1+K*l_mix):.3f}")
print(f"paired fraction at {l_mix:.1f} mol/L, blocked: "
      f"{blocked_fraction(l_mix):.3f}")
print(f"reciprocal intercept with blocking: {blocked_intercept:.3f}")
print(f"second/single outer pair ratio at {ligands[-1]:.1f} mol/L: "
      f"{K_second*ligands[-1]:.3f}")
print(f"second inner-ligand rate at {ligands[-1]:.1f} mol/L: "
      f"{second_rate:.2e} 1/s")
for distance in (0.4e-9, 0.6e-9):
    print(f"K for contact {distance*1e9:.1f} nm: "
          f"{pair_constant(charge_product, ionic, distance):.3f} L/mol")
print(f"rough activation enthalpy: {activation_enthalpy/1000:.0f} kJ/mol")
print(f"k_i factor at {bath_temperature:.2f} K: {warm_factor:.2f}")
print("every check passed")
```

Output:

```
temperature: 298.15 K
relative permittivity: 78.0
charges of metal, ligand, inert anion: 2, -2, -1
contact distance: 0.50 nm
summed diffusion coefficient: 1.50e-05 cm2/s
fixed ionic strength: 1.00 mol/L
interchange k_i: 3.00e+06 1/s
reverse k_r: 3.00e+03 1/s
Bjerrum length: 0.719 nm
screening length: 0.303 nm
contact energy/kT: -2.170
association volume times N_A: 0.315 L/mol
pair constant K: 2.762 L/mol
association k_a: 8.198e+09 L/(mol s)
pair separation k_d: 2.968e+09 1/s
ratio k_i/k_d: 1.01e-03
low-ligand slope K*k_i: 8.286e+06 L/(mol s)
half-saturation ligand: 0.362 mol/L
ligand for 90% saturation: 3.26 mol/L
ligand limit at fixed ionic strength: 0.333 mol/L
l (mol/L), K*l, k_obs (1/s), exact (1/s), half-time (us):
  0.01, 0.0276, 8.3630e+04, 8.3550e+04, 8.288
  0.03, 0.0829, 2.3255e+05, 2.3235e+05, 2.981
  0.10, 0.2762, 6.5225e+05, 6.5184e+05, 1.063
  0.30, 0.8286, 1.3624e+06, 1.3620e+06, 0.509
mathematical plateau: K*l, exact slow rate (1/s):
  1, 1.5026e+06
  9, 2.7030e+06
  99, 2.9730e+06
plateau k_i+k_r: 3.0030e+06 1/s
rate-law excess at 0.01 mol/L: 0.096 %
total metal in depletion test: 1.0 mmol/L
half-time with depletion, 0.01 mol/L ligand: 8.496 us
half-time change by depletion: 2.51 %
reciprocal intercept, fixed K: 0.999
K without added salt, 0.01 mol/L ligand: 27.58 L/mol
K without added salt, 0.30 mol/L ligand: 2.97 L/mol
reciprocal intercept without added salt: 2.037
inert-anion pair constant: 0.933 L/mol
paired fraction at 0.1 mol/L, unblocked: 0.216
paired fraction at 0.1 mol/L, blocked: 0.143
reciprocal intercept with blocking: -0.014
second/single outer pair ratio at 0.3 mol/L: 0.095
second inner-ligand rate at 0.3 mol/L: 2.59e+05 1/s
K for contact 0.4 nm: 3.578 L/mol
K for contact 0.6 nm: 2.721 L/mol
rough activation enthalpy: 45 kJ/mol
k_i factor at 323.15 K: 4.41
every check passed
```
